\section*{Half-voltage time of an isolated gate: ohmic and tunnelling leakage}

\section*{Problem}

A gate of capacitance $C=1$ fF is charged to a negative voltage of magnitude $V_0=8$ V and then disconnected. The other electrode is held at zero. The oxide is $d=8$ nm thick, and at the start a current $I_0=1$ pA leaks through it. These are round model parameters.

\begin{enumerate}
\item[(a)] For how many minutes does the gate keep at least half its voltage if the oxide has a constant conductance?
\item[(b)] How long does it do so if the leakage is tunnelling through a triangular barrier of height $\phi=3$ eV, with tunnelling mass $m=0.5\,m_e$ ($m_e$ is the free-electron mass), and the same $I_0$?
\item[(c)] What becomes of the comparison if the two laws share the final current instead of the initial one?
\item[(d)] How far can the answer to (b) be trusted when the barrier height, the temperature or a weak defect path is taken into account?
\end{enumerate}

\section*{Solution}

\subsection*{The discharge integral}

Let $V>0$ be the magnitude of the gate voltage and $I(V)>0$ the magnitude of the leakage current. The gate holds excess electrons of total charge magnitude $Q=CV$. Each electron that leaves lowers $Q$, so $dQ/dt=-I$. With $C$ constant,
\begin{equation}
C\frac{dV}{dt}=-I(V).
\end{equation}
Separating the variables gives $dt=-C\,dV/I(V)$. Integrating from $V_0$ down to $V_h=V_0/2$, and using the minus sign to exchange the limits, we find
\begin{equation}
t_{1/2}=C\int_{V_h}^{V_0}\frac{dV}{I(V)} .
\label{eq:half}
\end{equation}
The integrand is largest where the current is smallest. The time therefore depends on the whole law between $V_0$ and $V_h$, and a single measured current does not fix it. A natural unit of time is
\begin{equation}
\tau=\frac{CV_0}{I_0}=\frac{(10^{-15}\,\mathrm{F})(8\,\mathrm{V})}{10^{-12}\,\mathrm{A}}=8.00\times10^{-3}\ \mathrm{s},
\end{equation}
the time in which the initial current, if it persisted, would remove all the charge.

\subsection*{(a) Constant conductance}

Here $I=GV$, and the initial current fixes $G=I_0/V_0=1.25\times10^{-13}$ S. Equation (\ref{eq:half}) becomes
\begin{equation}
t_{\rm lin}=\frac{C}{G}\int_{V_h}^{V_0}\frac{dV}{V}=\frac{C}{G}\ln\frac{V_0}{V_h}=\tau\ln2 ,
\end{equation}
because $C/G=CV_0/I_0=\tau$. Numerically $t_{\rm lin}=5.5\times10^{-3}$ s, or $9.2\times10^{-5}$ min. The gate does not hold its voltage for any useful part of a minute. Since $t_{\rm lin}\propto1/I_0$, a half-voltage time of about 92 min would need an initial current a million times smaller, 1 aA.

\subsection*{(b) The tunnelling law}

\paragraph{Exponent.} Assume that the whole voltage drops across the oxide, with no depletion layer in either electrode, no charge in the oxide and no work-function difference between the electrodes. The field is then uniform, $F=V/d$. Neglect the image force as well. Take the mass for motion parallel to the oxide to be the same in the gate and in the oxide, so that the barrier depends only on the energy of normal motion. Consider an electron in the gate whose energy of motion normal to the oxide lies a depth $\varepsilon$ below the Fermi level. At distance $x$ into the oxide the barrier stands $\phi+\varepsilon-eFx$ above this energy, where $e>0$ is the elementary charge. The barrier ends at $x_1=(\phi+\varepsilon)/(eF)$. In the WKB approximation the transmission is $e^{-S}$ with
\begin{align}
S(\varepsilon)&=\frac{2\sqrt{2m}}{\hbar}\int_0^{x_1}\sqrt{\phi+\varepsilon-eFx}\;dx\nonumber\\
&=\frac{2\sqrt{2m}}{\hbar}\,\frac{2(\phi+\varepsilon)^{3/2}}{3eF}
=\frac{4\sqrt{2m}\,(\phi+\varepsilon)^{3/2}}{3\hbar eF}.
\label{eq:S}
\end{align}
The factor 2 in front appears because the transmission is the square of the decaying amplitude. At the Fermi level, $\varepsilon=0$, substituting $F=V/d$ gives
\begin{equation}
S(0)=\frac{B}{V},\qquad B=\frac{4\sqrt{2m}\,\phi^{3/2}d}{3\hbar e}.
\end{equation}

The barrier is triangular if it ends inside the oxide, $x_1<d$. At the Fermi level this means $eV>\phi$. The lowest voltage needed is $V_h=4$ V, and $4\ \mathrm{eV}>3\ \mathrm{eV}$, so the condition holds throughout. Below 3 V the oxide would cut the triangle short. The true action would then be smaller than $B/V$, and the law below would put the current too low.

\paragraph{Prefactor.} Electrons from a range of depths contribute. The velocity of normal motion cancels against the one-dimensional density of states, so each interval $d\varepsilon$ sends the same flux for each occupied transverse state. At zero temperature the transverse energy can lie between 0 and $\varepsilon$. Its two-dimensional density of states is constant for a parabolic band, so the supply is proportional to $\varepsilon$. Expanding (\ref{eq:S}) to first order,
\begin{equation}
S(\varepsilon)\simeq\frac{B}{V}+\frac{\varepsilon}{w},\qquad
\frac1w=\left.\frac{dS}{d\varepsilon}\right|_0=\frac{2\sqrt{2m\phi}}{\hbar eF}.
\end{equation}
If the occupied band is much deeper than $w$, the upper limit may be taken to infinity:
\begin{equation}
I\propto e^{-B/V}\int_0^\infty\varepsilon\,e^{-\varepsilon/w}d\varepsilon=w^2e^{-B/V}.
\end{equation}
As $w\propto F\propto V$, this is the Fowler--Nordheim law
\begin{equation}
I(V)=KV^2e^{-B/V}.
\label{eq:FN}
\end{equation}
The constant $K$ contains the area and is fixed here by $I(V_0)=I_0$. Thus $I_0$ is a given quantity, not a prediction from the barrier.

\paragraph{Time.} Put (\ref{eq:FN}) into (\ref{eq:half}) and substitute $u=1/V$. Then $dV/V^2=-du$, and the limits $V_h$ and $V_0$ become $2/V_0$ and $1/V_0$. The minus sign reverses their order:
\begin{equation}
t_{\rm FN}=\frac CK\int_{1/V_0}^{2/V_0}e^{Bu}du=\frac{C}{KB}\left(e^{2b}-e^{b}\right),\qquad b=\frac{B}{V_0}.
\label{eq:raw}
\end{equation}
The initial current gives $1/K=V_0^2e^{-b}/I_0$. Hence
\begin{equation}
t_{\rm FN}=\frac{CV_0^2}{I_0B}\,e^{-b}\left(e^{2b}-e^b\right)=\tau\,\frac{e^b-1}{b}.
\label{eq:tfn}
\end{equation}
For $b\to0$ this tends to $\tau$, the result for $I\propto V^2$. That already exceeds $\tau\ln2$, because a quadratic current falls faster than a linear one. For $b\gg1$ the time grows as $e^b/b$.

\paragraph{Numbers.} For an electron at the Fermi level, the decay constant at the left edge of the barrier is $\kappa_0=\sqrt{2m\phi}/\hbar=6.275\ \mathrm{nm}^{-1}$. In terms of it,
\begin{equation}
B=\frac43\,\frac{\phi}{e}\,\kappa_0d=\frac43(3\ \mathrm{V})(6.275\ \mathrm{nm}^{-1})(8\ \mathrm{nm})=200.8\ \mathrm{V},
\end{equation}
so $b=200.8/8=25.10$. With the unrounded $b=25.098$, $e^b=7.94\times10^{10}$ and
\begin{equation}
t_{\rm FN}=(8.00\times10^{-3}\,\mathrm{s})\,\frac{7.94\times10^{10}}{25.10}=2.53\times10^7\ \mathrm{s}.
\end{equation}
This is $4.2\times10^5$ min, or about 290 days. It exceeds the ohmic time by a factor $4.6\times10^9$, although both discharges begin with the same current.

\subsection*{Where the time is spent}

Stopping the integral in (\ref{eq:raw}) at a general voltage $V$ gives $t=(C/KB)(e^{B/V}-e^b)$. From $1/K=V_0^2e^{-b}/I_0$ we have $C/(KB)=\tau e^{-b}/b$, so
\begin{equation}
e^{B/V}=e^b\left(1+\frac{bt}{\tau}\right),\qquad
V(t)=\frac{V_0\,b}{b+\ln(1+bt/\tau)} .
\end{equation}
The ohmic gate instead follows $V_0e^{-t/\tau}$. The tunnelling gate loses voltage quickly at first and then almost stops. It reaches $\tfrac34V_0=6$ V when $B/V=4b/3$, that is, after
\begin{equation}
t=\tau\,\frac{e^{b/3}-1}{b}=2.3\times10^{-2}\ \mathrm{min}.
\end{equation}
Halfway through the full time, $1+bt/\tau=(e^b+1)/2$. Its logarithm is very nearly $b-\ln2$, and
\begin{equation}
V\simeq\frac{V_0b}{2b-\ln2}=4.06\ \mathrm{V}.
\end{equation}
Half of the waiting time is spent on the last 0.06 V.

The final current therefore sets the time. From (\ref{eq:FN}),
\begin{equation}
I_h=I(V_h)=\frac{I_0}{4}e^{-b}=3.15\times10^{-24}\ \mathrm{A}.
\end{equation}
Since $I_h=KV_h^2e^{-2b}$, we may replace $e^{2b}/K$ in (\ref{eq:raw}) by $V_h^2/I_h$:
\begin{equation}
t_{\rm FN}=\frac{Cv_h}{I_h}\left(1-e^{-b}\right),\qquad v_h=\frac{V_h^2}{B}=\frac{V_0}{4b}=0.0797\ \mathrm{V}.
\label{eq:quick}
\end{equation}
Here $v_h$ is the voltage change that alters the tunnelling exponent by one near $V_h$, because $d(B/V)/dV=-B/V^2$. The estimate is thus the charge in the last exponential step divided by the final current.

That current amounts to $1.2\times10^{-3}$ electrons per minute, or one electron in about 850 min. A continuous charge is still a fair description of the mean discharge. About $2.5\times10^4$ electrons leave in all, and the last step $Cv_h$ contains about $2.5\times10^4\times0.0797/4\simeq500$ of them. One electron changes the exponent by about 1/500.

\subsection*{(c) Equal final current}

Now choose the conductance so that it carries $I_h$ at $V_h$:
\begin{equation}
G_h=\frac{I_h}{V_h}=7.9\times10^{-25}\ \mathrm{S},\qquad
t'_{\rm lin}=\frac{C\ln2}{G_h}=\frac{CV_h\ln2}{I_h}=1.5\times10^7\ \mathrm{min}.
\end{equation}
Dividing (\ref{eq:quick}) by this, with $v_h/V_h=V_h/B=1/(2b)$,
\begin{equation}
\frac{t_{\rm FN}}{t'_{\rm lin}}=\frac{1-e^{-b}}{2b\ln2}=0.029 .
\end{equation}
The order is reversed: the tunnelling gate now reaches half voltage about 35 times sooner.

Both orders follow from one property. The ratio $I/V=KVe^{-B/V}$ increases with $V$. If the laws agree at $V_0$, the tunnelling current is below the ohmic one at every lower voltage, so $1/I$ is larger and the time is longer. If they agree at $V_h$, the tunnelling current is above the ohmic one at every higher voltage, and the time is shorter. The same argument applies to any leakage law for which $I/V$ increases with $V$. The statement that tunnelling retains charge better than a conductance has no meaning until the matching voltage is named.

\subsection*{(d) How firm the estimate is}

\paragraph{Barrier height.} Since $b\propto\phi^{3/2}$, differentiating the logarithm of (\ref{eq:tfn}) for large $b$, with $I_0$ fixed, gives
\begin{equation}
\frac{d\ln t_{\rm FN}}{d\phi}\simeq\left(1-\frac1b\right)\frac{db}{d\phi}=\frac{3(b-1)}{2\phi}\simeq12\ \mathrm{eV}^{-1}.
\end{equation}
A barrier 0.1 eV higher should lengthen the time by about $e^{1.2}\simeq3.3$. Evaluating (\ref{eq:tfn}) at 3.1 eV gives a factor 3.4. An uncertainty of 0.1 eV in either direction thus makes the time uncertain by a factor of about three each way. The tunnelling mass acts in the same manner: $b\propto\sqrt m$, so a change of 10\% in $m$ shifts $b$ by about 1.2 and also changes the time by a factor of about three.

\paragraph{Curvature of the action.} The next term of (\ref{eq:S}) is $\tfrac38(B/V)(\varepsilon/\phi)^2$. With the weight $\varepsilon e^{-\varepsilon/w}$ the mean of $\varepsilon^2$ is $3!\,w^4/w^2=6w^2$. Comparing $w$ with $B/V$ gives $w=2\phi V/(3B)$, so the term lowers the current by the relative amount
\begin{equation}
\frac38\,\frac BV\,\frac{6w^2}{\phi^2}=\frac94\,\frac BV\,\frac{4V^2}{9B^2}=\frac VB
\end{equation}
to leading order. This is $1/b$ at $V_0$ and $1/(2b)$ at $V_h$. With $I_0$ fixed, the final current is raised by about $1/(2b)$, and the time falls by the same 2\%. To go beyond leading order, the current was summed numerically over a grid of $\varepsilon$ with $S(\varepsilon)$ not expanded in $\varepsilon$, and (\ref{eq:half}) was evaluated by Gauss--Legendre quadrature. The time is then 0.982 of the closed form. The linear expansion is therefore not the weak point. Other simplifications weigh more. WKB omits the prefactor of the transmission and the reflection at the far edge of the oxide, and the image force has been neglected; each can change the time by tens of per cent. A shallow band matters too: if the Fermi level lies only $E_F=0.1$ eV above the band bottom, as in a doped semiconductor gate, the supply integral is multiplied by $1-(1+E_F/w)e^{-E_F/w}$, which is 0.36 at $V_0$ and 0.71 at $V_h$, and with $I_0$ fixed the time is about halved.

\paragraph{Temperature.} At temperature $T$ the supply is the Fermi function integrated over transverse energy $E_\perp$:
\begin{equation}
N(\varepsilon)=\int_0^\infty\frac{dE_\perp}{1+e^{(E_\perp-\varepsilon)/k_BT}}=k_BT\ln\!\left(1+e^{\varepsilon/k_BT}\right),
\end{equation}
where negative $\varepsilon$ denotes energies above the Fermi level. Let $a=k_BT/w<1$, which at $V_h$ holds below about 460 K. Integrating by parts (the boundary terms vanish for $a<1$) and setting $y=\varepsilon/k_BT$,
\begin{equation}
\int_{-\infty}^{\infty}\!N e^{-\varepsilon/w}d\varepsilon
=wk_BT\int_{-\infty}^{\infty}\frac{e^{-ay}}{1+e^{-y}}dy
=w^2\frac{\pi a}{\sin\pi a}.
\end{equation}
The last integral becomes the standard form $\int_0^\infty z^{a-1}dz/(1+z)=\pi/\sin\pi a$ with $z=e^{-y}$. Heat thus multiplies the current by $\pi a/\sin\pi a$, which grows with $a$. The width $w$ is 0.080 eV at $V_0$ and half of that at $V_h$, so the enhancement is larger at the end of the discharge. With $I_0$ held fixed, the late current rises and the time shortens. The numerical sum, with $N(\varepsilon)$ at 300 K and the full action, gives $2.3\times10^5$ min, which is 0.55 of the zero-temperature value from the same sum.

\paragraph{A weak defect path.} Suppose that a defect adds an ohmic conductance $G_d$ in parallel. One might expect it to matter once its own half-voltage time equals $t_{\rm FN}$, which happens at
\begin{equation}
G_d=\frac{C\ln2}{t_{\rm FN}}=2.7\times10^{-23}\ \mathrm{S}.
\end{equation}
Quadrature of (\ref{eq:half}) with the summed current $KV^2e^{-B/V}+G_dV$ gives $4.4\times10^4$ min. Two mechanisms that would each need $4.2\times10^5$ min alone need about a tenth of that together.

The reason lies in the last few steps $v_h$. Near $V_h$ write $V=V_h+v_hx$. The tunnelling current is then approximately $I_he^x$, and the ohmic current is approximately constant, $G_dV_h=rI_h$ with $r=G_d/G_h$. Extending the upper limit to infinity,
\begin{align}
t&\simeq\frac{Cv_h}{I_h}\int_0^\infty\frac{dx}{e^x+r}
=\frac{Cv_h}{I_h}\int_0^\infty\frac{e^{-x}dx}{1+re^{-x}}\nonumber\\
&=\frac{Cv_h}{I_h}\,\frac{\ln(1+r)}{r}.
\label{eq:par}
\end{align}
Here $r=2.74\times10^{-23}/7.87\times10^{-25}=34.8$, and $\ln(35.8)/34.8=0.103$. The quadrature gives 0.105. Tunnelling brings the gate down to about 4.3 V, where the two currents are equal, in about a fifth of the total time, and the defect path then removes most of the remaining charge, for which tunnelling alone would have been slow.

Equation (\ref{eq:par}) also shows when a defect begins to matter. At $r=1$, that is $G_d=G_h=7.9\times10^{-25}$ S, the time has already fallen to about $\ln2=0.69$ of its value without the defect. This conductance is smaller than the initial ratio $I_0/V_0$ by more than eleven orders of magnitude. A measurement of the current at 8 V would not reveal it, yet it helps to decide the retention. The ohmic path is only the simplest model of a defect: leakage through traps in a real oxide usually depends steeply on the field, and the numbers above do not carry over to it.

\subsection*{The cases side by side}

Except in the third row, every case has $I_0=1$ pA from the oxide itself; the defect in the last row adds a negligible amount to it.

\begin{center}
\begin{tabular}{ll}
\hline
Leakage law & Half-voltage time (min)\\
\hline
Conductance, same $I_0$ & $9.2\times10^{-5}$\\
Tunnelling, 0 K, closed form & $4.2\times10^{5}$\\
Conductance, same final current & $1.5\times10^{7}$\\
Tunnelling, barrier 3.1 eV & $1.4\times10^{6}$\\
Tunnelling, 300 K & $2.3\times10^{5}$\\
Tunnelling with defect path & $4.4\times10^{4}$\\
\hline
\end{tabular}
\end{center}

For the ideal oxide the answer to (b) is a few hundred thousand minutes. It is an estimate of retention by tunnelling alone. It leaves out charge trapped in the oxide, defects created by the field, and breakdown, and a field of 1 V/nm is high enough that these cannot be dismissed for a gate that is charged many times. Even a small error in the field matters: a field 1\% higher at every voltage lowers $b$ by about 1\%, so with $I_0$ fixed the final current $I_0e^{-b}/4$ rises by a factor of about $e^{0.25}\simeq1.3$, and the time falls by about a fifth. A fixed offset is far more serious. If a work-function difference leaves only $V-\Delta$ across the oxide, the difference between the final and initial exponents grows by about $B\Delta\,(1/V_h^2-1/V_0^2)=9.4\,\Delta/\mathrm{V}$, so $\Delta=0.1$ V lengthens the time by a factor of about 2.6, and offsets of half a volt change it by about two orders of magnitude. The last row shows how a leak far too weak to affect the initial current can remove most of the calculated time.
